# Oxygen pressure at which a small oxide particle coexists with bulk metal

Q: A flat oxide on its metal coexists with oxygen gas at one definite pressure at each temperature. Why should that pressure depend on the size of a piece of oxide? The reaction is the same.

A: The reaction is the same, but a small particle has to enlarge its surface when it grows, and that costs free energy. First we need the flat case. Let the oxide be M\(_x\)O\(_y\), formed by

\[
x\,\mathrm{M}+\frac y2\,\mathrm{O_2}\rightarrow \mathrm{M}_x\mathrm{O}_y .
\]

In the numbers below, energies are in eV and lengths in Å unless another unit is given. The metal is pure and the oxide has fixed composition. The gas is dilute, so its pressure does no appreciable work on the solids. Equilibrium means that one more formula unit costs no free energy:

\[
g_{\rm ox}-x\mu_{\rm M}-\frac y2\,\mu_{\rm O_2}=0 ,
\]

where \(g_{\rm ox}\) is the free energy per formula unit of bulk oxide.

Q: Where does the pressure enter?

A: Through the gas. For \(n\) independent molecules in a volume \(W\), the partition function of one molecule is \(W\zeta(T)\). Molecules of one kind are indistinguishable, so

\[
F_{\rm gas}=-k_BT\ln\frac{(W\zeta)^n}{n!}\simeq k_BT\left[n\ln n-n-n\ln(W\zeta)\right].
\]

Differentiation with respect to \(n\) gives \(\mu_{\rm O_2}=k_BT\ln[n/(W\zeta)]\), and \(-\partial F_{\rm gas}/\partial W\) gives \(p=nk_BT/W\). Replacing \(n/W\) by \(p/k_BT\) and separating a standard pressure \(p_0\),

\[
\mu_{\rm O_2}=\mu_0(T)+k_BT\ln\frac p{p_0}.
\]

Define \(\Delta G_0=g_{\rm ox}-x\mu_{\rm M}-(y/2)\mu_0\), which is negative for an oxide stable at \(p_0\). The flat oxide then coexists with metal at \(p_\infty\), where

\[
\frac y2k_BT\ln\frac{p_\infty}{p_0}=\Delta G_0 ,\qquad
p_\infty=p_0\exp\left(\frac{2\Delta G_0}{y\,k_BT}\right).
\]

Q: Now make the oxide a small sphere. How much does its surface add per formula unit?

A: Let the sphere have radius \(r\), contain \(N\) formula units of volume \(V\) each, and have an isotropic oxide-gas surface energy \(\gamma\). It touches the bulk metal at a point, so that metal can reach it, and the contact area is negligible. From \(NV=4\pi r^3/3\),

\[
V\,dN=4\pi r^2\,dr\quad\Rightarrow\quad \frac{dr}{dN}=\frac{V}{4\pi r^2}.
\]

The surface costs \(4\pi r^2\gamma\), so one more formula unit costs

\[
s=\frac{d(4\pi r^2\gamma)}{dN}=8\pi r\gamma\,\frac{V}{4\pi r^2}=\frac{2\gamma V}{r}.
\]

This is the rise in chemical potential per formula unit. It differs from the average surface energy per unit, \(4\pi r^2\gamma/N=3\gamma V/r\), because equilibrium is decided by the next unit added.

Q: Then the pressure should rise by a factor \(\exp(s/k_BT)\).

A: That would hold only for an oxide that takes up one O\(_2\) molecule per formula unit, \(y=2\). The balance is now

\[
\frac y2k_BT\ln\frac p{p_0}=\Delta G_0+s .
\]

Subtracting the flat balance removes \(\Delta G_0\):

\[
\frac y2k_BT\ln\frac{p(r)}{p_\infty}=\frac{2\gamma V}{r}
\quad\Rightarrow\quad
p(r)=p_\infty e^{L/r},\qquad L=\frac{4\gamma V}{y\,k_BT}.
\]

The shift per O\(_2\) molecule is \(2s/y\), since one molecule supplies \(2/y\) formula units. For \(r\gg L\) the fractional excess pressure is approximately \(L/r\). For \(r\) comparable with \(L\) the full exponential is needed.

Q: Suppose I hold the pressure at \(p(r)\). Will the particle stay at radius \(r\)?

A: Not in a stable way. At fixed \(p\) and \(T\), measured from bulk metal and gas, the free energy of a particle is

\[
G(N)=4\pi r^2\gamma-N\,\frac y2k_BT\ln\frac p{p_\infty},\qquad
\frac{dG}{dN}=s(N)-\frac y2k_BT\ln\frac p{p_\infty}.
\]

Because \(s\propto 1/r\propto N^{-1/3}\), the second derivative is \(ds/dN=-s/(3N)\), which is negative. The equilibrium is a maximum of \(G\). A slightly smaller particle has \(dG/dN>0\) and shrinks; a slightly larger one grows. So \(r\) is a critical radius. At the maximum the gas term equals \(Ns=(4\pi r^3/3V)(2\gamma V/r)=8\pi\gamma r^2/3\), and the height is

\[
G_{\max}=4\pi\gamma r^2-\frac{8\pi\gamma r^2}{3}=\frac{4\pi\gamma r^2}{3}.
\]

Q: Is an equilibrium that cannot persist of any use?

A: It separates the sizes that dissolve from those that grow. A single particle can also be made stable against small changes of size by closing the vessel. (Two particles cannot: they can trade material without changing the gas, and one then grows at the expense of the other.) If the vessel holds \(n\) gas molecules, growth by one unit removes \(y/2\) of them and lowers the pressure. The gas contributes

\[
\frac{d^2F_{\rm gas}}{dN^2}=\left(\frac y2\right)^2\frac{d\mu_{\rm O_2}}{dn}=\frac{y^2k_BT}{4n},
\]

so the particle is stable in this sense when

\[
\frac{y^2k_BT}{4n}>\frac{s}{3N}.
\]

Q: I would like to see this without assuming your pressure formula.

A: Take \(y=1\), \(\gamma=0.05\) eV/Å\(^2\), \(V=39\) Å\(^3\) and \(k_BT=0.07756\) eV. Choose a vessel in which 500 molecules exert the pressure \(p_\infty\), and supply oxygen equivalent to 10400 molecules in all. The total free energy, with \(\ln n!\) for the gas, was evaluated for every whole number \(N\). It has two stationary points:

- a maximum at \(N=5310\) with \(n=7745\);
- a minimum at \(N=13267\) with \(n=3766.5\), the half molecule arising because one unit takes half an O\(_2\).

At the minimum the pressure ratio is \(3766.5/500=7.53\). The radius belonging to this \(N\) gives \(s=0.0783\) eV, and the formula gives \(\exp(2\times0.0783/0.07756)=7.53\). The stability condition compares \(5.1\times10^{-6}\) eV from the gas with \(2.0\times10^{-6}\) eV from the surface, so this particle is stable against small changes of size. It is only metastable: the same vessel with no oxide has a free energy 215 eV lower. To get there the particle would have to shrink over a barrier of 35.5 eV, several hundred times \(k_BT\). At the maximum the two numbers are \(2.5\times10^{-6}\) and \(6.7\times10^{-6}\) eV, and the order is reversed.

The factor \(2/y\) shows up in a second vessel of the same volume rule, with \(y=3\), \(\gamma=0.06\) eV/Å\(^2\), \(V=45\) Å\(^3\) and oxygen equivalent to 21100 molecules in all. Its stable state has \(N=13256\) and \(n=1216\), a ratio of 2.43. Here \(s=0.1034\) eV, and \(\exp[2s/(3k_BT)]\) is also 2.43.

Q: A solid has a surface stress \(f\) as well as a surface energy. The pressure inside the sphere is \(2f/r\). Should the shift not be \(2fV/r\)?

A: The two quantities do different work. Creating new surface at fixed strain costs \(\gamma\) per area; stretching existing surface costs \(f\) per area. Let the sphere take a uniform small strain \(\varepsilon\), with \(r\) now the unstrained radius and \(B\) the bulk modulus. Its volume changes by the fraction \(3\varepsilon\) and its area by \(2\varepsilon\), so

\[
E=4\pi r^2\gamma+8\pi r^2f\varepsilon+\frac B2(3\varepsilon)^2\frac{4\pi r^3}{3}
=4\pi r^2\gamma+8\pi r^2f\varepsilon+6\pi Br^3\varepsilon^2 .
\]

Setting \(dE/d\varepsilon=8\pi r^2f+12\pi Br^3\varepsilon\) to zero gives \(\varepsilon=-2f/(3Br)\). Substitution leaves half of the linear term:

\[
E=4\pi r^2\gamma-\frac{8\pi f^2r}{3B}.
\]

Multiplying \(dE/dr\) by \(dr/dN=V/(4\pi r^2)\),

\[
s=\frac{2\gamma V}{r}-\frac{2f^2V}{3Br^2}.
\]

The surface stress enters only in the correction, which is smaller than the main term by the factor \(f^2/(3\gamma Br)\). The particle is compressed, but the strain is itself proportional to \(f\), so the energy gained by relaxing is of order \(f^2\), and at given \(N\) the stress \(f\) has no first-order effect on the cost of growth. If the main term is rewritten with the strained radius \(r(1+\varepsilon)\), it acquires a further relative change \(\varepsilon=-2f/(3Br)\), which is linear in \(f\) but also small.

Q: Real oxide islands sit on the metal as caps, and crystals have facets. Does the sphere matter?

A: Consider a cap of height \(h\) and base radius \(a\) on flat, rigid metal. Covering metal replaces a metal-gas surface by an oxide-metal interface and gains \(w\) per area. Then

\[
E=\pi\gamma(a^2+h^2)-\pi wa^2,\qquad
\Omega=\frac{\pi h(3a^2+h^2)}6 ,
\]

where \(\Omega\) is the volume. The equilibrium shape minimizes \(E\) at fixed \(\Omega\). At such a minimum \(dE/d\Omega\) has the same value for every small change of shape, since otherwise one change could be played against another to lower \(E\) at constant volume. I therefore change \(h\) alone:

\[
\frac{dE}{d\Omega}=\frac{2\pi\gamma h}{\pi(a^2+h^2)/2}=\frac{4\gamma h}{a^2+h^2}=\frac{2\gamma}{R},
\]

because the radius of curvature is \(R=(a^2+h^2)/(2h)\). The shift is \(2\gamma V/R\), and \(w\) affects it only through the shape. Such a cap exists for \(-\gamma<w<\gamma\). For \(w\ge\gamma\) the oxide spreads into a film, and the sphere touching at a point is the equilibrium shape only for \(w\le-\gamma\). At equal volume a cap has a larger \(R\), and so a smaller shift, than the sphere. A shallow island can thus have a large \(R\) and a small shift although it is only a few nanometres high.

For a faceted example, take a square prism with edge \(a\), height \(c\), end-face energy \(\gamma_1\) and side-face energy \(\gamma_2\):

\[
E=2\gamma_1a^2+4\gamma_2ac,\qquad \Omega=a^2c .
\]

Changing \(c\) alone gives \(dE/d\Omega=4\gamma_2/a\). Changing \(a\) alone gives \(2\gamma_1/c+2\gamma_2/a\). Equality requires \(\gamma_1/c=\gamma_2/a\). The shift is therefore \(V\) times \(2\gamma_2/(a/2)=2\gamma_1/(c/2)\): each facet's energy divided by its distance from the centre takes the place of \(\gamma/r\).

Q: Give me numbers for something an engineer would meet.

A: Take a Cu\(_2\)O particle of radius 5 nm touching bulk copper at 900 K. The parameters are rough typical values: \(\gamma=0.05\) eV/Å\(^2\), \(V=39\) Å\(^3\), formation enthalpy \(\Delta H=-1.75\) eV and entropy \(\Delta S=-0.74\) meV/K per formula unit. Here \(x=2\) and \(y=1\). With \(r=50\) Å,

\[
s=\frac{2(0.05)(39)}{50}=0.078\ {\rm eV},
\]

or 7.5 kJ/mol. The formation free energy is

\[
\Delta G_0=-1.75+900(0.00074)=-1.084\ {\rm eV}.
\]

With \(k_BT=0.07756\) eV and \(p_0=750\) Torr (1 bar),

\[
p_\infty=750\,\exp\left(\frac{-2.168}{0.07756}\right)=5.4\times10^{-10}\ {\rm Torr}.
\]

The particle raises this by \(\exp(0.156/0.07756)=7.5\), to \(4.1\times10^{-9}\) Torr, or \(5.4\times10^{-7}\) Pa. Between the two pressures a flat oxide grows while this particle dissolves.

The length \(L\) is 10 nm. At the same temperature and \(\gamma\), the pressure ratio is 2.7 at 10 nm and 1.22 at 50 nm; the excess falls to 10 percent at about 105 nm. At 2 nm the formula gives 153, where a sharp surface of constant \(\gamma\) is a doubtful description.

Q: In a furnace I change the temperature more readily than a pressure of that size. What happens at fixed pressure?

A: Take \(\Delta H\), \(\Delta S\) and \(\gamma\) as independent of temperature. The particle's balance is

\[
\Delta H+s-T\Delta S=\frac y2k_BT\ln\frac p{p_0}.
\]

Collecting the terms in \(T\),

\[
T_r=\frac{\Delta H+s}{\Delta S+(y/2)k_B\ln(p/p_0)} .
\]

The flat oxide has the same denominator and numerator \(\Delta H\). As \(\Delta H\) is negative, the ratio is

\[
\frac{T_r}{T_\infty}=1+\frac s{\Delta H}=1-\frac{s}{|\Delta H|}.
\]

At the pressure where flat oxide decomposes at 900 K, the 5 nm particle does so at \(900(1-0.078/1.75)=860\) K, 40 K lower. A rough slope of \(\gamma\), \(-6\times10^{-6}\) eV/Å\(^2\) per kelvin, would alter \(\gamma\) by only 0.5 percent over that interval.

Q: How far can I trust the factor 7.5 for real copper?

A: The low pressures are partial pressures of oxygen, as in a hot vacuum anneal of copper. One doubtful assumption is a single clean, isotropic surface energy. Real oxide surfaces have facets, adsorbates and contact with the metal. A 20 percent change in \(\gamma\), taken as an illustration, moves the ratio to 5.0 or 11. Three other corrections, with assumed rough parameters, are smaller:

- Elastic compression, for \(B=0.7\) eV/Å\(^3\) and \(f=0.10\) eV/Å\(^2\), lowers \(s\) by 0.19 percent at fixed \(N\) (0.38 percent if 5 nm is the strained radius), although the internal pressure is 0.64 GPa.
- A curvature-dependent energy \(\gamma(1-2\delta/r)\) gives a surface cost \(4\pi\gamma(r^2-2\delta r)\), hence \(s=(2\gamma V/r)(1-\delta/r)\). For \(\delta=1\) Å this is 2 percent lower.
- An excess of 0.01 adsorbed oxygen atoms per Å\(^2\) lowers \(\gamma\) by that excess times the rise in oxygen potential per atom, \(s/y\). The change is 1.6 percent. The gas fixes this potential, so the derivation holds with \(\gamma\) taken at the prevailing pressure.

Misfit stress from bonding to the metal is not included, and its effect need not be small. An extra energy per formula unit that does not depend on the particle's size adds directly to \(s\): each 0.01 eV multiplies the pressure by \(\exp(0.02/0.07756)=1.3\). An error of that size in \(\Delta G_0\) moves both absolute pressures by the same factor but leaves their ratio unchanged. Tabulated temperature-dependent data give \(\Delta G_0\) near \(-1.065\) eV at 900 K, which raises both pressures by a factor of about 1.6.

Q: Would I see the particle respond at once when I cross the critical pressure?

A: Not if the pressure stays near the critical value and the particle exchanges oxygen only directly with the gas; the impact rate is proportional to the pressure, so a much higher pressure acts much faster. At \(4.1\times10^{-9}\) Torr about 2.6 oxygen molecules strike it per second. It contains 13426 formula units, hence the oxygen of 6713 molecules. Even if every molecule stuck, direct impacts at this rate would need about 2500 s to supply that amount. Oxygen collected by the surrounding metal could arrive faster.

The threshold in size is also slightly blurred. Near its top, \(G\) falls by \(k_BT/2\) when \(N\) changes by \(\sqrt{3Nk_BT/s}=200\) units, or 1.5 percent. Inside that range thermal fluctuations compete with the drift towards growth or shrinkage. The height of the maximum, 524 eV, is thousands of times \(k_BT\), so a free sphere of this size would not form by fluctuation from metal and gas at this pressure.

Q: Last objection. If smallness makes oxide less stable, does a copper nanoparticle resist oxidation too?

A: That does not follow, because the metal is then small as well. Let oxide grow on the oxide particle while the metal atoms come from a separate metal sphere of radius \(r_{\rm M}\), atomic volume \(V_{\rm M}\) and surface energy \(\gamma_{\rm M}\). Each metal atom removed releases \(2\gamma_{\rm M}V_{\rm M}/r_{\rm M}\), and \(x\) atoms are needed:

\[
s_{\rm net}=\frac{2\gamma V}{r}-x\,\frac{2\gamma_{\rm M}V_{\rm M}}{r_{\rm M}} .
\]

For copper, with rough values \(\gamma_{\rm M}=0.11\) eV/Å\(^2\) and \(V_{\rm M}=11.8\) Å\(^3\), and both radii 5 nm, the metal term is 0.104 eV. The net shift is \(0.078-0.104=-0.026\) eV, and the equilibrium pressure falls to 0.51 of the flat value. With these parameters the sign has reversed. It would not reverse for \(\gamma_{\rm M}\) below \(\gamma V/(xV_{\rm M})=0.083\) eV/Å\(^2\), 25 percent under the value used, and adsorbed oxygen lowers the surface energy of the metal. The full rise in pressure requires bulk metal. For this oxide particle the two terms cancel when \(r_{\rm M}\) is about 7 nm; a larger metal sphere leaves a reduced rise, and a smaller one turns it into a fall. These numbers are for two separate spheres. If the oxide instead forms a shell around the copper, the energy of the oxide-metal interface also enters and can decide the sign, so that case needs its own balance.

## Values computed for the example and the checks

```
INPUTS (rough values, Cu2O on Cu)
surface energy gamma = 0.050 eV/A^2
volume per formula unit V = 39.0 A^3
formation enthalpy = -1.75 eV per formula unit
formation entropy = -0.74 meV/K per formula unit
temperature = 900 K; kT = 0.07756 eV
particle radius = 5.0 nm
standard pressure = 750.06 Torr
MAIN RESULTS
formation free energy = -1.0840 eV per formula unit
formula units in particle N = 13426
shift per formula unit s = 0.0780 eV = 7.53 kJ/mol
shift per O2 molecule = 0.1560 eV
flat-oxide pressure = 5.430e-10 Torr
particle pressure = 4.059e-09 Torr = 5.411e-07 Pa
pressure ratio = 7.474
length L = 10.06 nm
radius for 10 percent excess pressure = 105.5 nm
r = 2 nm: s = 0.1950 eV, ratio = 152.723
r = 10 nm: s = 0.0390 eV, ratio = 2.734
r = 20 nm: s = 0.0195 eV, ratio = 1.653
r = 50 nm: s = 0.0078 eV, ratio = 1.223
decomposition temperature of particle = 859.9 K
fall in decomposition temperature = 40.1 K
STABILITY
barrier at fixed pressure = 523.6 eV
curvature at the top = -1.937e-06 eV per unit^2
thermal width in N = 200 units = 1.49 percent
vessel y=1, unstable: N = 5310, O2 molecules = 7745.0
vessel y=1, stable: N = 13267, O2 molecules = 3766.5
vessel y=3, unstable: N = 179, O2 molecules = 20831.5
vessel y=3, stable: N = 13256, O2 molecules = 1216.0
NEGLECTED EFFECTS
bulk modulus = 0.70 eV/A^3; surface stress = 0.10 eV/A^2
internal pressure 2f/r = 0.64 GPa
elastic change of s = -0.19 percent
curvature length = 1.0 A: change of s = -2.00 percent
oxygen surface excess = 0.010 atoms/A^2
adsorption change of gamma = -1.56 percent
ratio for gamma 20 percent lower = 5.00
ratio for gamma 20 percent higher = 11.18
slope of gamma with temperature = -6.0e-06 eV/A^2/K
gamma change over the fall = 0.48 percent
O2 impacts on particle = 2.64 per s
time to supply its oxygen, all sticking = 2543 s
COPPER PARTICLE OF EQUAL RADIUS
Cu surface energy = 0.11 eV/A^2; atomic volume = 11.8 A^3
metal term for two Cu atoms = 0.1038 eV
net shift = -0.0258 eV; pressure ratio = 0.514
```
